\section*{Question}

\textbf{How does a split-cross-bridge resistor measure a space that carries no current?}

I want to find the width, space and pitch of plasma-etched polysilicon lines from a split-cross-bridge resistor. The structure has a cross, a plain bridge, and a second bridge of the same outer width with a slot along its middle. The formulas I have are $S=W-2W_s$ for the space and $P=W-W_s$ for the pitch, where $W$ is the electrical width of the plain bridge and $W_s$ that of one of the two narrow lines.

No current flows in the slot, so how can a resistance give its width? What does ``width'' mean if the etch leaves a sloping or nonconducting sidewall? And why should the etch loss drop out of $P$ when it stays in $S$? I would like a derivation from Ohm's law, with the factors of 2 accounted for, and a worked example.

\section*{Answer}

The slot is measured through the conductance that it removes. The cross gives the sheet resistance, which converts the conductance of each bridge into a conducting width. If the two bridges have the same outer edges, the difference of their conducting widths is the space. The pitch is the distance between two edges that face the same way, so an equal loss at all edges moves both in the same direction and leaves their distance unchanged. The steps below prove these statements.

\subsection*{1. Geometry and premises}

Three resistors are patterned from one conducting film on an insulating base. The \emph{cross} has four equal arms. The \emph{bridge} is a straight strip of drawn width $W_0$. The \emph{split bridge} is a strip of the same drawn outer width, in which a central slot of drawn width $S_0$ leaves two lines, each of drawn width $W_{s0}$. The subscript 0 marks a drawn dimension. The pitch is the distance between the centres of the two lines, so the drawing obeys
\begin{equation}
W_0=2W_{s0}+S_0,\qquad P_0=W_{s0}+S_0=W_0-W_{s0}.
\label{eq:drawn}
\end{equation}
In both bridges $x$ runs along the current and $y$ runs across it, with $y=0$ on the axis. The premises are these.

\begin{enumerate}
\item The film is an isotropic, ohmic, two-dimensional conductor at uniform temperature, with a steady current and no magnetic field. Its local sheet conductance $g$ is the conductivity integrated over the thickness. No current leaves the film except at the current contacts.

\item Away from the edges, $g$ has the same value $1/R_\square$ in all three resistors; $R_\square$ is the sheet resistance. The bridge and each narrow line contain an interval of $y$ with this value, called the plateau. Between the plateau and each edge lies an edge zone in which $g$ may have any profile.

\item The conducting region of the cross is uniform up to its boundary, which is a simple closed curve. It has four point contacts on that boundary. A quarter turn carries the region into itself and each contact into the next.

\item Each bridge has two voltage taps, which are points on an outer edge and draw no current. Their separations, $L_b$ on the bridge and $L_s$ on the split bridge, are known. Between the taps $g$ is independent of $x$ and the current flows parallel to $x$.

\item The two lines of the split bridge are joined at both ends and insulated from each other in between. The split bridge and the current fed into it are mirror symmetric about $y=0$.

\item The outer edges of the split bridge have the same positions in $y$, and the same profiles of $g$, as the edges of the bridge.
\end{enumerate}

With $\phi$ the electric potential and $\mathbf K$ the current per unit width, premise 1 gives Ohm's law and charge conservation in the form
\begin{equation}
\mathbf K=-g\,\nabla\phi,\qquad \nabla\cdot\mathbf K=0 .
\label{eq:ohm}
\end{equation}
Each resistance below is a voltage between two contacts that draw no current, divided by the \emph{total} current $I$ through the resistor. The sign of the voltage is chosen to make the resistance positive.

\subsection*{2. The cross gives the sheet resistance}

In a uniform sheet, Eq.~\eqref{eq:ohm} reduces to Laplace's equation for $\phi$. We solve it first in the upper half of the plane of a complex coordinate $\zeta$, with four contacts at $t_1<t_2<t_3<t_4$ on the real axis.

Let a current $I$ enter at one point of the axis and spread radially. At distance $\rho$ it crosses a half circle of length $\pi\rho$, so $K=I/(\pi\rho)$. This flow has no divergence inside the sheet and runs parallel to the boundary, as premise 1 requires. Integrating $\partial\phi/\partial\rho=-R_\square K$ gives $\phi=-(IR_\square/\pi)\ln\rho$ plus a constant. The equations are linear, so a source at $t_1$ and a sink at $t_2$ produce, up to a constant,
\begin{equation}
\phi(\zeta)=\frac{IR_\square}{\pi}\,\ln\frac{|\zeta-t_2|}{|\zeta-t_1|}.
\label{eq:pot}
\end{equation}
Evaluating Eq.~\eqref{eq:pot} at the other two contacts gives
\begin{equation}
R_A\equiv\frac{\phi(t_4)-\phi(t_3)}{I}
=\frac{R_\square}{\pi}\ln\frac{(t_3-t_1)(t_4-t_2)}{(t_3-t_2)(t_4-t_1)}.
\label{eq:RA}
\end{equation}
Now advance every connection by one contact, so that the current enters at $t_2$ and leaves at $t_3$. The same construction gives
\begin{equation}
R_B\equiv\frac{\phi(t_1)-\phi(t_4)}{I}
=\frac{R_\square}{\pi}\ln\frac{(t_3-t_1)(t_4-t_2)}{(t_2-t_1)(t_4-t_3)}.
\label{eq:RB}
\end{equation}
Multiplying out the brackets shows that
\begin{equation}
(t_3-t_2)(t_4-t_1)+(t_2-t_1)(t_4-t_3)=(t_3-t_1)(t_4-t_2).
\end{equation}
Divide this identity by its right side. The two terms on the left become the reciprocals of the arguments of the logarithms in Eqs.~\eqref{eq:RA} and \eqref{eq:RB}, and we obtain van der Pauw's relation,
\begin{equation}
\exp\left(-\frac{\pi R_A}{R_\square}\right)+\exp\left(-\frac{\pi R_B}{R_\square}\right)=1 .
\label{eq:vdp}
\end{equation}

By the Riemann mapping theorem, with Carath\'eodory's extension to the boundary, the region of premise 3 can be mapped conformally onto the half plane with its contacts kept in cyclic order. A conformal map keeps a harmonic function harmonic. It multiplies line elements by a local factor and gradients by the inverse of that factor, so the current through any curve is unchanged. Insulating boundaries therefore stay insulating, the contact currents and voltages keep their values, and Eq.~\eqref{eq:vdp} holds for the cross.

The quarter turn carries the first measurement into the second, so $R_A=R_B\equiv R_c$. Each exponential in Eq.~\eqref{eq:vdp} then equals $1/2$, and
\begin{equation}
R_\square=\frac{\pi}{\ln 2}\,R_c .
\label{eq:sheet}
\end{equation}
No dimension of the cross appears here. An edge loss that preserves premise 3 therefore leaves $R_c$ unchanged.

\subsection*{3. The bridge gives $W$}

By premise 4, $K_y=0$ between the taps. Equation~\eqref{eq:ohm} then gives $\partial\phi/\partial y=0$ wherever the strip conducts, so $\phi$ is a function of $x$ alone. Since $g$ is independent of $x$, charge conservation becomes $g\,d^2\phi/dx^2=0$. The field is thus uniform and equals $V_b/L_b$, where $V_b$ is the voltage between the taps. Integrating $K_x$ across the strip gives
\begin{equation}
I=\frac{V_b}{L_b}\int_{\text{bridge}}g(y)\,dy .
\label{eq:current}
\end{equation}

Define the relative sheet conductance $f(y)=R_\square\,g(y)$, which is 1 on the plateau and 0 outside the conductor. The \emph{electrical width} of a strip is the integral of $f$ across it. It is the width of a sharp-edged strip of sheet resistance $R_\square$ that has the same resistance per unit length. With $R_b=V_b/I$, Eq.~\eqref{eq:current} becomes
\begin{equation}
W\equiv\int_{\text{bridge}}f(y)\,dy=\frac{R_\square L_b}{R_b}.
\label{eq:W}
\end{equation}

\subsection*{4. The split bridge gives $W_s$}

By the mirror symmetry of premise 5, the two lines have the same electrical width $W_s$ and each carries the current $I/2$. The argument of Section 3 applies to the line that bears the taps. With $V_s$ the voltage between them,
\begin{equation}
\frac{I}{2}=\frac{V_s}{L_s}\int_{\text{one line}}g(y)\,dy=\frac{V_s}{L_s}\,\frac{W_s}{R_\square}.
\end{equation}
Writing $R_s=V_s/I$, with the total current in the denominator, gives
\begin{equation}
W_s=\frac{R_\square L_s}{2R_s}.
\label{eq:Ws}
\end{equation}
The factor 2 expresses the parallel connection: $R_\square L_s/R_s$ is the combined width $2W_s$ of both lines.

\subsection*{5. From widths to space and pitch}

Space and pitch are distances between positions, so a graded edge must first be assigned a position. Let a strip occupy $y_-<y<y_+$, and choose a point $y_*$ on its plateau. Define its two \emph{electrical edges} by
\begin{equation}
y_L=y_*-\int_{y_-}^{y_*}f\,dy,\qquad
y_R=y_*+\int_{y_*}^{y_+}f\,dy .
\label{eq:edges}
\end{equation}
Each is the position of the sharp edge that would give the same conductance on that side of $y_*$.

The derivative of either expression with respect to $y_*$ is $1-f(y_*)$, which vanishes on the plateau. The choice of $y_*$ is therefore immaterial, and each electrical edge is fixed by its own edge zone, whatever the width of the plateau and the shape of the opposite edge. Subtracting the two expressions shows that $y_R-y_L$ is the integral of $f$ across the strip, which is its electrical width.

Let the line on the side $y>0$ have its inner electrical edge at $y=u$ and its outer one at $y=v$. By premise 5 the other line has its edges at $-v$ and $-u$. By premise 6 the bridge has the same outer edge zones, and hence its electrical edges lie at $\pm v$. The two measured widths are therefore
\begin{equation}
W=2v,\qquad W_s=v-u .
\label{eq:uv}
\end{equation}
The electrical space is the distance between the inner edges. The centre of a line is defined as the midpoint of its electrical edges, so the centres lie at $\pm(u+v)/2$. Thus
\begin{equation}
S=2u,\qquad P=u+v .
\label{eq:SPuv}
\end{equation}
Solving Eq.~\eqref{eq:uv} gives $v=W/2$ and $u=W/2-W_s$. Inserting these in Eq.~\eqref{eq:SPuv} yields the result,
\begin{equation}
\boxed{\,S=W-2W_s,\qquad P=W-W_s\,}
\label{eq:result}
\end{equation}
and subtraction shows that $P=W_s+S$. With Eqs.~\eqref{eq:sheet}, \eqref{eq:W} and \eqref{eq:Ws}, both lengths are expressed through three resistances and two tap separations:
\begin{equation}
S=\frac{\pi R_c}{\ln 2}\left(\frac{L_b}{R_b}-\frac{L_s}{R_s}\right),\qquad
P=\frac{\pi R_c}{\ln 2}\left(\frac{L_b}{R_b}-\frac{L_s}{2R_s}\right).
\label{eq:measured}
\end{equation}
The bracket in $S$ is the conductance, times length, that the slot removes from the bridge. This is how a region without current enters a resistance measurement. No drawn width was used in obtaining Eq.~\eqref{eq:measured}, which holds under premises 1 to 6.

\subsection*{6. Edge loss}

Define the \emph{edge loss} $e$ as the displacement of an electrical edge from the drawn edge, counted positive into the line. Suppose that no conductor projects beyond the drawn edge. Let $\xi$ be the distance inward from that edge, and let $\xi=\ell$ lie on the plateau. By Eq.~\eqref{eq:edges} the electrical edge is at
\begin{equation}
e=\ell-\int_0^\ell f(\xi)\,d\xi=\int_0^\ell\bigl[1-f(\xi)\bigr]\,d\xi .
\label{eq:loss}
\end{equation}
For a sloping wall, let $f$ vanish up to $\xi=\delta$ and then rise linearly to 1 over a distance $b$. Equation~\eqref{eq:loss} gives
\begin{equation}
e=\delta+\int_\delta^{\delta+b}\left(1-\frac{\xi-\delta}{b}\right)d\xi=\delta+\frac{b}{2}.
\end{equation}
The electrical edge lies halfway up the slope.

For a vertical wall that is recessed by $\delta$ and has a nonconducting skin of thickness $d$, $f$ jumps from 0 to 1 at $\xi=\delta+d$, so $e=\delta+d$. The resistances depend on this sum and cannot separate its two parts. With such a skin on every wall, the physical dimensions are
\begin{equation}
W_s^{\text{phys}}=W_s+2d,\qquad S^{\text{phys}}=S-2d,
\label{eq:phys}
\end{equation}
and their sum is again $P$.

Now allow a loss $e_o$ at the outer edges and a loss $e_i$ at the edges that face the slot. An outer edge moves toward the axis and an inner edge moves away from it:
\begin{equation}
v=\frac{W_0}{2}-e_o,\qquad u=\frac{S_0}{2}+e_i .
\end{equation}
Equations~\eqref{eq:uv} and \eqref{eq:SPuv}, together with Eq.~\eqref{eq:drawn}, then give
\begin{equation}
\begin{aligned}
W&=W_0-2e_o, & W_s&=W_{s0}-e_o-e_i,\\
S&=S_0+2e_i, & P&=P_0+e_i-e_o .
\end{aligned}
\label{eq:two}
\end{equation}
These relations hold as long as each line keeps a plateau and the slot stays insulating, as premises 2 and 5 demand. They can be inverted for the two losses:
\begin{equation}
e_o=\frac{W_0-W}{2},\qquad e_i=\frac{S-S_0}{2}.
\label{eq:invert}
\end{equation}

For a uniform loss, $e_o=e_i=e$, the bridge and each line are narrowed by the same amount $2e$, because each has two edges whatever its width. Equation~\eqref{eq:result} becomes
\begin{equation}
\begin{aligned}
S&=(W_0-2e)-2(W_{s0}-2e)=S_0+2e,\\
P&=(W_0-2e)-(W_{s0}-2e)=P_0 .
\end{aligned}
\label{eq:uniform}
\end{equation}
In $P$ the loss at two edges is subtracted from the loss at two edges, and nothing remains. In $S$ the loss at four edges is subtracted from the loss at two, and the space grows by what one line loses. In terms of positions, $P$ is the distance from the edge at $-u$ to the edge at $v$. Both face toward positive $y$, and a uniform loss moves both by $-e$.

\subsection*{7. What the pitch tests}

Under a uniform loss the measured pitch must equal the drawn pitch for any $e$ in the allowed range, so comparing the two tests the premises without knowledge of $e$. To see what a discrepancy means, relax premise 2 and let the sheet resistance of the cross be $1+\eta$ times the common value in the two bridges. Equations~\eqref{eq:W} and \eqref{eq:Ws} are proportional to the sheet resistance inserted in them, so all four extracted lengths are multiplied by $1+\eta$. With Eq.~\eqref{eq:two}, the apparent pitch obeys
\begin{equation}
P_{\text{app}}-P_0=\eta P_0+(1+\eta)(e_i-e_o).
\label{eq:app}
\end{equation}
A nonzero difference rules out the combination $\eta=0$ and $e_i=e_o$. It does not tell which of the two conditions fails. A zero difference does not prove both, since the two terms can cancel.

If the loss is taken to be uniform, the drawn pitch can replace the cross. The ratio
\begin{equation}
r\equiv\frac{W_s}{W}=\frac{L_sR_b}{2L_bR_s}
\end{equation}
contains no sheet resistance. From $P_0=W(1-r)$ and $S=W(1-2r)$ we find
\begin{equation}
W=\frac{P_0}{1-r},\qquad S=P_0\,\frac{1-2r}{1-r}.
\label{eq:ratio}
\end{equation}
These values are independent of $\eta$. They use $P=P_0$ as an input, so the pitch is then no longer available as a test.

\subsection*{8. Propagation of reading errors}

Take the tap separations as free of error, and let the three resistances have errors $\Delta R_c$, $\Delta R_b$ and $\Delta R_s$. Differentiating Eq.~\eqref{eq:measured} gives, to first order,
\begin{equation}
\begin{aligned}
\Delta S&=S\,\frac{\Delta R_c}{R_c}-W\,\frac{\Delta R_b}{R_b}+2W_s\,\frac{\Delta R_s}{R_s},\\
\Delta P&=P\,\frac{\Delta R_c}{R_c}-W\,\frac{\Delta R_b}{R_b}+W_s\,\frac{\Delta R_s}{R_s}.
\end{aligned}
\end{equation}
If the three relative errors are independent and have the same standard deviation $\varepsilon$, the variances of the terms add, and the standard deviations of space and pitch are
\begin{equation}
\sigma_S=\varepsilon\sqrt{S^2+W^2+4W_s^2},\qquad
\sigma_P=\varepsilon\sqrt{P^2+W^2+W_s^2}.
\label{eq:sigma}
\end{equation}
The term in $W$ remains as the slot is narrowed, so $\sigma_S/S$ exceeds $\varepsilon W/S$. For a given $\varepsilon$, a slot that is a small fraction of the bridge is measured with a correspondingly large relative error.

\subsection*{9. Example: polysilicon lines after plasma etching}

Consider a model polysilicon film that obeys premises 1 to 6 and is etched with vertical walls. The dimensions and readings are made up for the example, and the results belong to this model.

The lines are drawn with $W_{s0}=500$ nm and $S_0=500$ nm, so that $W_0=1500$ nm and $P_0=1000$ nm. The tap separations are $L_b=80\ \mu$m and $L_s=60\ \mu$m. At a current of 0.1 mA the cross reads 0.8825 mV, the bridge 225.4 mV and the split bridge 285.7 mV. The resistances are
\begin{equation}
R_c=8.825\ \Omega,\qquad
R_b=2.254\ \mathrm{k}\Omega,\qquad
R_s=2.857\ \mathrm{k}\Omega .
\end{equation}
Equation~\eqref{eq:sheet} gives $R_\square=40.00\ \Omega$. Equations~\eqref{eq:W}, \eqref{eq:Ws} and \eqref{eq:result} then give the following lengths.

\begin{center}
\begin{tabular}{lrrr}
\hline
 & drawn (nm) & electrical (nm) & difference (nm)\\
\hline
bridge $W$ & 1500 & 1419.6 & $-80.4$\\
line $W_s$ & 500 & 420.0 & $-80.0$\\
space $S$ & 500 & 579.6 & $79.6$\\
pitch $P$ & 1000 & 999.6 & $-0.4$\\
\hline
\end{tabular}
\end{center}

With an assumed relative standard deviation of 0.1\% in each resistance, Eq.~\eqref{eq:sigma} gives $\sigma_S=1.7$ nm and $\sigma_P=1.8$ nm. The pitch differs from its drawn value by less than $\sigma_P$, while the space exceeds its drawn value by more than ten times $\sigma_S$. The readings are thus consistent with the uniform loss of Eq.~\eqref{eq:uniform}. Equation~\eqref{eq:invert} gives $e_o=40.2$ nm and $e_i=39.8$ nm. Leaving out the cross and using Eq.~\eqref{eq:ratio}, with $r=0.2959$, gives $S=579.8$ nm, within $\sigma_S$ of the tabulated value.

To find how the readings respond to an etch that removes less inside the slot, keep $e_o$ and $R_\square$ and take an assumed inner loss of 25 nm. By Eqs.~\eqref{eq:two} and \eqref{eq:Ws} the split bridge would read 276.0 mV. The extracted pitch would be 984.8 nm, which lies 8.5 standard deviations $\sigma_P$ below $P_0$. By Eq.~\eqref{eq:app}, the same apparent pitch would result from a uniform loss together with a cross whose sheet resistance is 1.5\% lower than that of the bridges.

Finally, return to the original readings and let the plasma leave a nonconducting skin of assumed thickness $d=10$ nm on every wall. By Eq.~\eqref{eq:phys} the lines are then physically 440.0 nm wide and the gap between them is 559.6 nm. The skin shifts the width and the space by $2d$ in opposite directions, and the pitch remains 999.6 nm.